# Entropy, half occupancy and the conductance peak of a spin-degenerate dot: test program

```python
# Result under test: for a spin-degenerate dot level filled from 0 to 1 electron,
#   half occupancy lies at level = kT ln 2,
#   the sequential-tunnelling conductance peak lies at level = (kT ln 2)/2,
#   and the integral of (dN/dT) over the level energy is the entropy k ln 2.
# Symbols: level = dot level minus lead chemical potential (ueV); U = charging
# energy (ueV); kT = thermal energy (ueV); N = mean electron number;
# rate_L, rate_R = tunnel rates per spin (1/ns); f = Fermi function.
# Independent road: sums over four Fock states and a numerical master equation.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, digamma

e = const.e
kB = const.k / e * 1e6                 # ueV per K
hbar = const.hbar / e * 1e6            # ueV s
muB = const.physical_constants["Bohr magneton in eV/T"][0] * 1e6

# Rough typical values for a lateral GaAs dot
T = 0.100                              # K
U = 2000.0                             # ueV
orbital_gap = 200.0                    # ueV
lever = 0.10                           # level shift in eV per gate volt
rate_L, rate_R = 0.10, 0.05            # 1/ns
g_factor = 0.44                        # magnitude
field = 0.05                           # T, residual field
rate_gate_scale = 20.0                 # mV of gate for a factor e in the rates
dc_bias = 1.0                          # uV
kT = kB * T
rate_sum = rate_L + rate_R
rate_series = rate_L * rate_R / rate_sum
ln2 = np.log(2.0)

COUNT = np.array([0, 1, 1, 2])         # electrons in: empty, up, down, both
ADDITIONS = [(0, 1), (0, 2), (1, 3), (2, 3)]


def fock_energies(level, split=0.0):
    """Up electron at level, down electron at level + split."""
    return np.array([0.0, level, level + split, 2 * level + split + U])


def probabilities(level, temp, split=0.0):
    energy = fock_energies(level, split)
    weight = np.exp(-(energy - energy.min()) / (kB * temp))
    return weight / weight.sum()


def occupancy(level, temp, split=0.0):
    return probabilities(level, temp, split) @ COUNT


def entropy(level, temp):
    """Gibbs entropy in units of k."""
    p = probabilities(level, temp)
    p = p[p > 0]
    return -np.sum(p * np.log(p))


def rate_matrices(level, temp, bias, split=0.0):
    """Transition rates [to, from] for the left and the right lead."""
    energy = fock_energies(level, split)
    result = []
    for rate, mu in ((rate_L, bias / 2), (rate_R, -bias / 2)):
        m = np.zeros((4, 4))
        for low, high in ADDITIONS:
            z = (energy[high] - energy[low] - mu) / (kB * temp)
            m[high, low] = rate * expit(-z)
            m[low, high] = rate * expit(z)
        result.append(m)
    return result


def generator(level, temp, bias, split=0.0):
    total = sum(rate_matrices(level, temp, bias, split))
    return total - np.diag(total.sum(axis=0))


def current(level, temp, bias, split=0.0):
    """Electrons per ns entering the dot from the left lead."""
    system = generator(level, temp, bias, split)
    system[0] = 1.0
    p = np.linalg.solve(system, np.array([1.0, 0, 0, 0]))
    left = rate_matrices(level, temp, bias, split)[0]
    return sum(left[b, a] * p[a] - left[a, b] * p[b] for a, b in ADDITIONS)


def conductance(level, temp, split=0.0):
    """Linear conductance in siemens from a differentiated current."""
    v = 1e-3 * kB * temp
    slope = (current(level, temp, v, split)
             - current(level, temp, -v, split)) / (2 * v)
    return e * slope * 1e9 / 1e-6


def maximum(function, centre, width):
    return minimize_scalar(lambda s: -function(s), method="bounded",
                           bounds=(centre - width, centre + width),
                           options={"xatol": 1e-7}).x


def half_point(temp, split=0.0, target=0.5, centre=0.0):
    w = 8 * kB * temp
    return brentq(lambda s: occupancy(s, temp, split) - target,
                  centre - w, centre + w, xtol=1e-10)


def peak_point(temp, split=0.0, centre=0.0):
    return maximum(lambda s: conductance(s, temp, split) * 1e6,
                   centre, 5 * kB * temp)


# Shifts at several temperatures
for temp in (0.05, 0.1, 0.2):
    assert abs(half_point(temp) - kB * temp * ln2) < 1e-6
    assert abs(peak_point(temp) - kB * temp * ln2 / 2) < 1e-3
half, peak = half_point(T), peak_point(T)

# Occupancy, conductance curve, its fluctuation form and the relaxation rate
prefactor = e * rate_series * 1e9 / (kT * 1e-6)
for x in np.linspace(-5, 5, 21):
    s = x * kT
    G = conductance(s, T)
    assert abs(occupancy(s, T) - 2 / (2 + np.exp(x))) < 1e-12
    line = 2 * prefactor / (3 + 2 * np.sqrt(2) * np.cosh(x - ln2 / 2))
    assert abs(G / line - 1) < 1e-5
    p = probabilities(s, T)
    f = expit(-x)
    assert abs(G / (prefactor * p[0] * (p[1] + p[2]) * (1 + f)) - 1) < 1e-5
    modes = np.linalg.eigvals(generator(s, T, 0.0))
    assert np.min(abs(modes + rate_sum * (1 + f))) < 1e-9
fluct_peak = maximum(lambda s: probabilities(s, T)[0]
                     * (1 - probabilities(s, T)[0]), 0.0, 5 * kT)
assert abs(fluct_peak - kT * ln2) < 1e-3

# Current at finite bias against the closed form
for v in (-20.0, 7.0, 30.0):
    s = 4.0
    fL, fR = expit(-(s - v / 2) / kT), expit(-(s + v / 2) / kT)
    F = (rate_L * fL + rate_R * fR) / rate_sum
    assert abs(current(s, T, v) - 2 * rate_series * (fL - fR) / (1 + F)) < 1e-10

# Control: lifting the spin degeneracy removes both shifts
big_split = 100 * kT
half_split, peak_split = half_point(T, big_split), peak_point(T, big_split)
assert abs(half_split) < 1e-6 and abs(peak_split) < 1e-3

# Mirror image at the 1 to 2 transition (single orbital, so no two-electron
# triplet; a real dot needs the triplet many kT above the singlet)
half2 = half_point(T, target=1.5, centre=-U)
peak2 = peak_point(T, centre=-U)
assert abs(half2 + U + kT * ln2) < 1e-6
assert abs(peak2 + U + kT * ln2 / 2) < 1e-3

# Maxwell relation, pointwise and integrated
dT, ds = 1e-5, 1e-3
for s in (-20.0, -3.0, 2.0, 9.0, 25.0):
    dS = kB * (entropy(s + ds, T) - entropy(s - ds, T)) / (2 * ds)
    dN = (occupancy(s, T + dT) - occupancy(s, T - dT)) / (2 * dT)
    assert abs(dS + dN) < 1e-5 * max(1.0, abs(dN))
T1, T2 = 0.090, 0.110
grid = np.linspace(-40 * kT, 40 * kT, 4001)
N1 = np.array([occupancy(s, T1) for s in grid])
N2 = np.array([occupancy(s, T2) for s in grid])
S_maxwell = simpson((N2 - N1) / (T2 - T1), x=grid) / kB
S_gibbs = entropy(grid[0], T) - entropy(grid[-1], T)
assert abs(S_maxwell - S_gibbs) < 1e-6 and abs(S_gibbs - ln2) < 1e-9
upper = np.linspace(0, 40 * kT, 2001)
slope_N = [(occupancy(s, T + dT) - occupancy(s, T - dT)) / (2 * dT)
           for s in upper]
S_middle = simpson(slope_N, x=upper) / kB
top = maximum(lambda s: entropy(s, T), 0.0, 5 * kT)
assert abs(S_middle - np.log(3)) < 1e-5 and abs(top) < 1e-3
half_slope = (half_point(T2) - half_point(T1)) / (T2 - T1)
peak_slope = (peak_point(T2) - peak_point(T1)) / (T2 - T1)
assert abs(half_slope / kB - S_maxwell) < 1e-5
assert abs(peak_slope / kB - S_maxwell / 2) < 1e-3

# Peak height and full width at half maximum
G_peak = conductance(peak, T)
right = brentq(lambda s: conductance(s, T) / G_peak - 0.5, peak, peak + 5 * kT)
left = brentq(lambda s: conductance(s, T) / G_peak - 0.5, peak - 5 * kT, peak)
width = right - left

# Neglected effect: second-order level shift by tunnelling (wide band)
broadening = hbar * rate_sum * 1e9
coupling = broadening / (2 * np.pi)
log_factor = (np.log(U / (2 * np.pi * kT))
              - digamma(0.5 + 1j * peak / (2 * np.pi * kT)).real)
step, band = 0.5, 100 * U
offset = (np.arange(int(2 * band / step)) + 0.5) * step - band
fermi = expit(-(offset + peak) / kT)
shift_one = -(1 - fermi) / offset + fermi / (offset - U)
shift_empty = 2 * fermi / offset
direct_factor = np.sum(shift_one - shift_empty) * step
# the finite band changes the factor by about U/band = 0.01
assert abs(direct_factor - log_factor) < 0.02
tunnel_move = -coupling * log_factor

# Neglected effects: gate-dependent rates, dc bias, Zeeman splitting in a
# residual field (half point relative to the mean of the two spin levels;
# the orbital effect of the field is not included)
rate_scale = lever * rate_gate_scale * 1000
drift_move = maximum(lambda s: conductance(s, T) * 1e6
                     * np.exp(-s / rate_scale), 0.0, 5 * kT) - peak
bias_move = maximum(lambda s: current(s, T, dc_bias), 0.0, 5 * kT) - peak
zeeman = g_factor * muB * field
field_move = half_point(T, zeeman) + zeeman / 2 - half


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T * 1e3, "mK")
show("Thermal energy kT", kT, "ueV")
show("Charging energy U", U / 1e3, "meV")
show("Orbital spacing", orbital_gap / 1e3, "meV")
show("Lever arm", lever, "eV/V")
show("Left tunnel rate", rate_L * 1e9, "1/s")
show("Right tunnel rate", rate_R * 1e9, "1/s")
show("Half-occupancy level", half, "ueV")
show("Conductance-peak level", peak, "ueV")
show("Half-occupancy gate shift", -half / lever, "uV")
show("Conductance-peak gate shift", -peak / lever, "uV")
show("Half-occupancy level / kT", half / kT)
show("Conductance-peak level / kT", peak / kT)
show("Maximum of P0*P1, level / kT", fluct_peak / kT)
show("Occupancy at conductance peak", occupancy(peak, T))
show("Peak conductance", G_peak * 1e6, "uS")
show("G at half occupancy / peak G", conductance(half, T) / G_peak)
show("Peak full width at half maximum", width, "ueV")
show("Peak full width / kT", width / kT)
show("Strong Zeeman control: half point", abs(half_split), "ueV", 2)
show("Strong Zeeman control: peak", abs(peak_split), "ueV", 2)
show("1-to-2 half point plus U", half2 + U, "ueV")
show("1-to-2 conductance peak plus U", peak2 + U, "ueV")
show("Lower temperature for Maxwell", T1 * 1e3, "mK")
show("Upper temperature for Maxwell", T2 * 1e3, "mK")
show("Entropy from Maxwell integral", S_maxwell, "k", 5)
show("Entropy from Gibbs sum", S_gibbs, "k", 5)
show("Maxwell entropy at level zero", S_middle, "k", 5)
show("Entropy gain", S_maxwell * kB, "ueV/K")
show("Half-point slope with T", half_slope, "ueV/K")
show("Conductance-peak slope with T", peak_slope, "ueV/K")
show("Broadening hbar*Gamma", broadening, "ueV", 3)
show("Broadening / kT", broadening / kT, "", 3)
show("Tunnelling level-shift factor", log_factor)
show("Same factor by direct lead sum", direct_factor)
show("Move by tunnelling level shift", tunnel_move, "ueV", 3)
show("Same, fraction of peak shift", tunnel_move / peak, "", 3)
show("Gate change for factor e in rates", rate_gate_scale, "mV")
show("Peak move by gate-dependent rates", drift_move, "ueV", 3)
show("Same, fraction of peak shift", drift_move / peak, "", 3)
show("Dc bias", dc_bias, "uV")
show("Peak move by dc bias", bias_move, "ueV", 3)
show("Residual field", field * 1e3, "mT")
show("g-factor magnitude", g_factor)
show("Zeeman splitting", zeeman, "ueV", 3)
show("Half-point move by Zeeman splitting", field_move, "ueV", 3)
show("Excited-orbital Boltzmann factor", np.exp(-orbital_gap / kT), "", 2)
show("Double-occupancy factor exp(-U/kT)", np.exp(-U / kT), "", 2)
print("PASS")
```

It prints:

```
Temperature: 100 mK
Thermal energy kT: 8.617 ueV
Charging energy U: 2 meV
Orbital spacing: 0.2 meV
Lever arm: 0.1 eV/V
Left tunnel rate: 1e+08 1/s
Right tunnel rate: 5e+07 1/s
Half-occupancy level: 5.973 ueV
Conductance-peak level: 2.987 ueV
Half-occupancy gate shift: -59.73 uV
Conductance-peak gate shift: -29.87 uV
Half-occupancy level / kT: 0.6931
Conductance-peak level / kT: 0.3466
Maximum of P0*P1, level / kT: 0.6931
Occupancy at conductance peak: 0.5858
Peak conductance: 0.2127 uS
G at half occupancy / peak G: 0.9714
Peak full width at half maximum: 30.75 ueV
Peak full width / kT: 3.568
Strong Zeeman control: half point: 0 ueV
Strong Zeeman control: peak: 3.8e-06 ueV
1-to-2 half point plus U: -5.973 ueV
1-to-2 conductance peak plus U: -2.987 ueV
Lower temperature for Maxwell: 90 mK
Upper temperature for Maxwell: 110 mK
Entropy from Maxwell integral: 0.69315 k
Entropy from Gibbs sum: 0.69315 k
Maxwell entropy at level zero: 1.0986 k
Entropy gain: 59.73 ueV/K
Half-point slope with T: 59.73 ueV/K
Conductance-peak slope with T: 29.87 ueV/K
Broadening hbar*Gamma: 0.0987 ueV
Broadening / kT: 0.0115
Tunnelling level-shift factor: 5.547
Same factor by direct lead sum: 5.539
Move by tunnelling level shift: -0.0872 ueV
Same, fraction of peak shift: -0.0292
Gate change for factor e in rates: 20 mV
Peak move by gate-dependent rates: -0.0765 ueV
Same, fraction of peak shift: -0.0256
Dc bias: 1 uV
Peak move by dc bias: -1.11e-06 ueV
Residual field: 50 mT
g-factor magnitude: 0.44
Zeeman splitting: 1.27 ueV
Half-point move by Zeeman splitting: 0.0235 ueV
Excited-orbital Boltzmann factor: 8.3e-11
Double-occupancy factor exp(-U/kT): 1.6e-101
PASS
```
